# Coupling for Unit Transmission Through Two Degenerate Traps in Series: test program

```python
"""
Two degenerate traps in series, contact - A - B - contact.
Result under test: transmission at the bare trap energy is one only when the
inter-trap coupling t equals Gamma/2, where Gamma is the full linewidth given
to each trap by its own contact (self-energy -i*Gamma/2).
Energies are measured from the bare trap energy. The tests solve the wave
equations with explicit chain contacts, without a Green function.
Example: rough HfO2-like parameters, energies in meV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq


def scatter(energy, coupling, gam_left, gam_right, e_a=0.0, e_b=0.0):
    """Transmission from wave matching; chain hopping is -J, J >> Gamma."""
    J = 2000.0 * max(gam_left, gam_right)
    v_l, v_r = np.sqrt(gam_left * J / 2), np.sqrt(gam_right * J / 2)
    z = np.exp(1j * np.arccos(-energy / (2 * J)))
    # unknowns: reflected amplitude, trap A, trap B, transmitted amplitude
    matrix = np.array([
        [energy + J * z, -v_l, 0, 0],
        [-v_l, energy - e_a, -coupling, 0],
        [0, -coupling, energy - e_b, -v_r],
        [0, 0, -v_r, energy + J * z]], dtype=complex)
    source = np.array([-(energy + J / z), v_l, 0, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, source)[3])**2


def line_shape(energy, coupling, gam):
    """Derived transmission for degenerate traps and equal linewidths."""
    top = (gam * coupling)**2
    return top / ((energy**2 - coupling**2 + gam**2 / 4)**2 + top)


# ---- linewidth convention: decay of one trap into a long chain ----
n_chain, v_chain = 400, 0.1
H = np.zeros((n_chain + 1, n_chain + 1))
for i in range(n_chain):
    H[i, i + 1] = H[i + 1, i] = v_chain if i == 0 else -1.0
levels, vectors = np.linalg.eigh(H)
weights = vectors[0]**2
times = np.array([30.0, 100.0])
population = [abs(np.sum(weights * np.exp(-1j * levels * s)))**2 for s in times]
decay_rate = np.log(population[0] / population[1]) / (times[1] - times[0])
gamma_chain = 2 * v_chain**2
# finite bandwidth changes the rate by about Gamma/(4J), half a percent
assert abs(decay_rate / gamma_chain - 1) < 0.015

# ---- central result and line shape, in units of Gamma ----
best = minimize_scalar(lambda c: -scatter(0.0, c, 1.0, 1.0),
                       bounds=(0.05, 3.0), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x - 0.5) < 1e-6 and abs(-best.fun - 1) < 1e-9
energies = np.linspace(-2.5, 2.5, 201)
worst_shape = 0.0
for c in (0.2, 0.5, 1.0):
    numeric = np.array([scatter(e, c, 1.0, 1.0) for e in energies])
    worst_shape = max(worst_shape,
                      np.max(abs(numeric - line_shape(energies, c, 1.0))))
    if c < 0.5:
        assert numeric.max() < 0.99
        assert abs(energies[numeric.argmax()]) < 1e-9
# chain contacts have finite bandwidth, error of order Gamma/J
assert worst_shape < 2e-3
peak = minimize_scalar(lambda e: -scatter(e, 1.0, 1.0, 1.0),
                       bounds=(0.3, 1.5), method="bounded",
                       options={"xatol": 1e-9})
assert abs(peak.x - np.sqrt(1.0 - 0.25)) < 1e-3
assert abs(-peak.fun - 1) < 1e-6
half_point = brentq(lambda e: scatter(e, 0.5, 1.0, 1.0) - 0.5, 0.1, 2.0)
assert abs(2 * half_point - np.sqrt(2)) < 2e-3
for s in (0.3, 0.5, 2.0, 4.0):
    assert abs(scatter(0, s / 2, 1, 1) - 1 / np.cosh(np.log(s))**2) < 1e-9

# ---- unequal linewidths ----
uneq = minimize_scalar(lambda c: -scatter(0.0, c, 1.0, 0.25),
                       bounds=(0.02, 2.0), method="bounded",
                       options={"xatol": 1e-10})
assert abs(uneq.x - np.sqrt(0.25) / 2) < 1e-6
assert abs(-uneq.fun - 1) < 1e-9

# ---- worked example ----
depth_eV, mass_ratio, x_contact = 1.5, 0.2, 0.5
gamma0, t0 = 1000.0, 1000.0
temperature, field = 300.0, 1.0
breakdown_field = 4.0
eps_static, eps_optical = 20.0, 4.5
phonon, huang_rhys = 50.0, 10.0


def decay_constant(barrier_eV, mass):
    return np.sqrt(2 * mass * const.m_e * barrier_eV * const.e) \
        / const.hbar * 1e-9


kappa = decay_constant(depth_eV, mass_ratio)
gamma = gamma0 * np.exp(-2 * kappa * x_contact)
t_crit = gamma / 2
spacing = brentq(lambda d: t0 * np.exp(-kappa * d) - t_crit, 0.1, 10.0)
assert abs(spacing - (2 * x_contact + np.log(2 * t0 / gamma0) / kappa)) < 1e-9
thickness = 2 * x_contact + spacing
T_ideal = scatter(0.0, t0 * np.exp(-kappa * spacing), gamma, gamma)
assert abs(T_ideal - 1) < 1e-9

# thermal average, checked by a small-bias current with the wave solution
kT = const.k * temperature / const.e * 1e3
grid = np.linspace(-16 * kT, 16 * kT, 1601)
step = grid[1] - grid[0]
kernel = 1 / (4 * kT * np.cosh(grid / (2 * kT))**2)
T_thermal = np.sum(line_shape(grid, t_crit, gamma) * kernel) * step
bias = 0.5


def fermi(e):
    return 0.5 * (1 - np.tanh(e / (2 * kT)))


window = fermi(grid - bias / 2) - fermi(grid + bias / 2)
wave_T = np.array([scatter(e, t_crit, gamma, gamma) for e in grid])
assert abs(np.sum(wave_T * window) * step / bias - T_thermal) < 2e-3
G0 = 2 * const.e**2 / const.h * 1e6

# field detuning; 1 MV/cm = 100 mV/nm
detuning = 100 * field * spacing
T_field = 1 / (1 + detuning**2 / (2 * gamma**2))**2
T_field_best = gamma**2 / (gamma**2 + detuning**2)


def detuned(e, delta):
    return scatter(e, t_crit, gamma, gamma, delta / 2, -delta / 2)


assert abs(detuned(0.0, detuning) - T_field) < 1e-9
scan = np.linspace(-3 * detuning, 3 * detuning, 3001)
# error from finite contact bandwidth
assert abs(max(detuned(e, detuning) for e in scan) - T_field_best) < 2e-3
delta_half = brentq(lambda q: detuned(0.0, q) - 0.5, 0.0, 5 * gamma)
assert abs(delta_half / gamma - np.sqrt(2 * (np.sqrt(2) - 1))) < 1e-6
field_half = delta_half / (100 * spacing)

# frozen lattice: independent Gaussian shifts of the two trap levels
sigma = phonon * np.sqrt(huang_rhys / np.tanh(phonon / (2 * kT)))


def shifted_T(a, b):
    det = (-a + 0.5j * gamma) * (-b + 0.5j * gamma) - t_crit**2
    return (gamma * t_crit)**2 / abs(det)**2


assert abs(shifted_T(40.0, -15.0)
           - scatter(0.0, t_crit, gamma, gamma, 40.0, -15.0)) < 1e-9
shift = np.linspace(-6 * sigma, 6 * sigma, 1001)
prob = np.exp(-shift**2 / (2 * sigma**2))
prob /= prob.sum()
T_lattice = prob @ shifted_T(shift[:, None], shift[None, :]) @ prob
rng = np.random.default_rng(5)
sample = rng.normal(0.0, sigma, (2, 1000000))
sampled_T = shifted_T(sample[0], sample[1])
sampling_error = sampled_T.std() / np.sqrt(sampled_T.size)
assert abs(sampled_T.mean() - T_lattice) < 5 * sampling_error

# Coulomb energies, without metal screening
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12  # meV nm
U_between = coulomb / (eps_static * spacing)
U_onsite = coulomb * kappa / eps_optical

# each trap also sees the far contact; the two far couplings share one sign
far_ratio = np.exp(-kappa * spacing)
T_far = []
for sign in (1, -1):
    left = np.array([1.0, sign * far_ratio])
    right = left[::-1]
    gl, gr = gamma * np.outer(left, left), gamma * np.outer(right, right)
    ham = np.array([[0.0, t_crit], [t_crit, 0.0]])
    green = np.linalg.inv(-ham + 0.5j * (gl + gr))
    T_far.append(np.trace(gl @ green @ gr @ green.conj().T).real)
T_direct = np.exp(-2 * kappa * thickness)

# energy-dependent linewidth, changed mass, spacing error
g_low, g_high = [gamma0 * np.exp(-2 * x_contact * decay_constant(
    depth_eV - e / 1000, mass_ratio)) for e in (-gamma / 2, gamma / 2)]
gamma_variation = (g_high - g_low) / gamma
mass_alt = 0.1
kappa_alt = decay_constant(depth_eV, mass_alt)
gamma_alt = gamma0 * np.exp(-2 * kappa_alt * x_contact)
t_alt = t0 * np.exp(-kappa_alt * spacing)
T_mass = scatter(0.0, t_alt, gamma_alt, gamma_alt)
error_d = 0.1
T_spacing = scatter(0.0, t0 * np.exp(-kappa * (spacing + error_d)),
                    gamma, gamma)
assert abs(T_spacing - 1 / np.cosh(kappa * error_d)**2) < 1e-9

# ---- output ----
print(f"Decay rate / (Gamma/hbar), chain test: {decay_rate/gamma_chain:.4f}")
print(f"Optimum t/Gamma from wave equations: {best.x:.6f}")
print(f"Transmission at that optimum: {-best.fun:.6f}")
print(f"Largest line-shape difference: {worst_shape:.1e}")
print(f"Optimum t/Gamma_L for Gamma_R = Gamma_L/4: {uneq.x:.6f}")
print(f"Input trap depth: {depth_eV:.1f} eV")
print(f"Input tunnelling mass: {mass_ratio:.1f} m0")
print(f"Input trap-contact distance: {x_contact:.1f} nm")
print(f"Input prefactors Gamma0, t0: {gamma0:.0f}, {t0:.0f} meV")
print(f"Decay constant kappa: {kappa:.3f} 1/nm")
print(f"Linewidth Gamma: {gamma:.2f} meV")
print(f"Threshold coupling t: {t_crit:.2f} meV")
print(f"Threshold trap spacing: {spacing:.3f} nm")
print(f"Total oxide thickness: {thickness:.3f} nm")
print(f"Ideal transmission at bare energy: {T_ideal:.6f}")
print(f"Full width of flat-topped peak: {2*half_point*gamma:.1f} meV")
for factor in (0.5, 2.0):
    value = scatter(0.0, factor * t_crit, gamma, gamma)
    print(f"T at bare energy, t = {factor*t_crit:.2f} meV: {value:.4f}")
print(f"Unit peaks at t = Gamma: +/- {peak.x*gamma:.1f} meV")
print(f"Peak separation at t = Gamma: {2*peak.x*gamma:.1f} meV")
print(f"Level splitting 2t at t = Gamma: {2*gamma:.1f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.2f} meV")
print(f"Thermally averaged transmission: {T_thermal:.3f}")
print(f"Ideal zero-temperature conductance, two spins: {G0:.2f} uS")
print(f"Thermally averaged conductance: {G0*T_thermal:.1f} uS")
print(f"Field: {field:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown_field:.0f} MV/cm")
print(f"Field / breakdown field: {field/breakdown_field:.2f}")
print(f"Field detuning: {detuning:.1f} meV")
print(f"T at mean trap energy with field: {T_field:.3f}")
print(f"Best T over energy with field, fixed Gamma and t: {T_field_best:.3f}")
print(f"Field that halves T at mean energy: {field_half:.3f} MV/cm")
print(f"Rough phonon energy: {phonon:.0f} meV")
print(f"Rough Huang-Rhys factor: {huang_rhys:.0f}")
print(f"Lattice relaxation energy: {huang_rhys*phonon:.0f} meV")
print(f"Thermal level spread (rms): {sigma:.0f} meV")
print(f"Frozen-lattice mean T at bare energy: {T_lattice:.3f}")
print(f"Rough static, optical permittivity: {eps_static}, {eps_optical}")
print(f"Coulomb energy between traps: {U_between:.0f} meV")
print(f"On-site Coulomb estimate: {U_onsite:.0f} meV")
print(f"Far/near contact amplitude ratio: {far_ratio:.4f}")
print(f"T with far contacts, both + or both -: {T_far[0]:.5f}, {T_far[1]:.5f}")
print(f"Direct tunnelling exponential: {T_direct:.1e}")
print(f"Relative change of Gamma across its width: {gamma_variation:.3f}")
print(f"T at bare energy if mass is {mass_alt:.1f} m0: {T_mass:.3f}")
print(f"T at bare energy, spacing +{error_d:.1f} nm: {T_spacing:.3f}")
print("verified")
```

Running it gives:

```
Decay rate / (Gamma/hbar), chain test: 1.0051
Optimum t/Gamma from wave equations: 0.500000
Transmission at that optimum: 1.000000
Largest line-shape difference: 2.3e-04
Optimum t/Gamma_L for Gamma_R = Gamma_L/4: 0.250000
Input trap depth: 1.5 eV
Input tunnelling mass: 0.2 m0
Input trap-contact distance: 0.5 nm
Input prefactors Gamma0, t0: 1000, 1000 meV
Decay constant kappa: 2.806 1/nm
Linewidth Gamma: 60.44 meV
Threshold coupling t: 30.22 meV
Threshold trap spacing: 1.247 nm
Total oxide thickness: 2.247 nm
Ideal transmission at bare energy: 1.000000
Full width of flat-topped peak: 85.5 meV
T at bare energy, t = 15.11 meV: 0.6400
T at bare energy, t = 60.44 meV: 0.6400
Unit peaks at t = Gamma: +/- 52.4 meV
Peak separation at t = Gamma: 104.7 meV
Level splitting 2t at t = Gamma: 120.9 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Thermally averaged transmission: 0.671
Ideal zero-temperature conductance, two spins: 77.48 uS
Thermally averaged conductance: 52.0 uS
Field: 1.0 MV/cm
Rough breakdown field: 4 MV/cm
Field / breakdown field: 0.25
Field detuning: 124.7 meV
T at mean trap energy with field: 0.102
Best T over energy with field, fixed Gamma and t: 0.190
Field that halves T at mean energy: 0.441 MV/cm
Rough phonon energy: 50 meV
Rough Huang-Rhys factor: 10
Lattice relaxation energy: 500 meV
Thermal level spread (rms): 183 meV
Frozen-lattice mean T at bare energy: 0.084
Rough static, optical permittivity: 20.0, 4.5
Coulomb energy between traps: 58 meV
On-site Coulomb estimate: 898 meV
Far/near contact amplitude ratio: 0.0302
T with far contacts, both + or both -: 1.00000, 1.00000
Direct tunnelling exponential: 3.3e-06
Relative change of Gamma across its width: 0.057
T at bare energy if mass is 0.1 m0: 0.960
T at bare energy, spacing +0.1 nm: 0.925
verified
```
